Why a lognormal breakdown law does not survive area scaling

**The argument under comment**

The manuscript reports times to breakdown for a set of small oxide capacitors at one stress voltage. Their logarithms lie close to a straight line on normal-probability paper, so a lognormal law with median t₅₀ and deviation σ is fitted. The author then argues: "A larger capacitor is made of the same oxide. Its area changes how soon it fails, but not the mechanism. Its lifetimes are therefore lognormal with the same σ, and only the median has to be moved." An early-failure time for the large capacitor is computed from the moved median and the old σ.

The premise about the oxide can be accepted. Whether the conclusion follows from it depends on what "made of the same oxide" implies for the first breakdown.

**What independent area implies**

Let S₀(t) be the probability that a test capacitor of area A₀ survives to time t. Let the large capacitor have area A = mA₀, and assume three things: its parts are statistically identical to the test capacitor, they see the same field and temperature, and they fail independently. It fails at its first breakdown, so it survives only if every part survives. The probabilities multiply:

S_m(t) = S₀(t)^m.

For non-integer m the same rule holds if the area can be subdivided as finely as needed. With the cumulative hazard H = −ln S, the rule becomes

H_m(t) = m H₀(t).

No distribution has been chosen yet. The author may choose one at area A₀, but the law at every other area is then fixed.

**The lognormal choice**

Write x = ln t and z = (x − μ)/σ, with μ = ln t₅₀. Let φ and Φ be the standard normal density and distribution. The manuscript's law is

F₀ = Φ(z), S₀ = 1 − Φ(z) = Φ(−z),

and the large capacitor therefore obeys

S_m = Φ(−z)^m.

Could this be another lognormal, with new constants μ′ and σ′? The two tails decide. For large positive z, Φ(−z) ≈ φ(z)/z, so

−ln Φ(−z) ≈ z²/2 + ln z + ½ ln 2π.

The quadratic term dominates, and z²/x² tends to 1/σ² whatever μ is. A lognormal law of deviation σ thus has −ln F/x² → 1/(2σ²) in its early tail and −ln S/x² → 1/(2σ²) in its late tail.

In the early tail F₀ is small, and

F_m = 1 − (1 − F₀)^m ≈ mF₀, so ln F_m ≈ ln F₀ + ln m.

The constant ln m is lost beside x². Hence −ln F_m/x² → 1/(2σ²), which demands σ′ = σ.

In the late tail ln S_m = m ln S₀, with m as a factor and not an added constant. Hence −ln S_m/x² → m/(2σ²), which demands σ′ = σ/√m.

Both demands can be met only if m = 1. A lognormal law at one area therefore excludes a lognormal law at any other.

The failure is not confined to remote tails. The time t_p at which a fraction p of the large capacitors has failed follows from Φ(−z)^m = 1 − p:

Φ(z) = 1 − (1 − p)^(1/m), t_p = exp(μ + σz).

Take σ = 0.4275 and m = 1000, the values used below. Going from the test area to the large one lowers ln t_p by 0.828 at p = 1 %, by 1.367 at 50 % and by 2.108 at 99 %. With an unchanged σ the three shifts would be equal. With a changed σ but a lognormal form they would be linear in the normal score, and since 1 % and 99 % lie symmetrically about the median, the steps between them would be equal. They are 0.539 and 0.741.

**What remains permissible**

It would be too strong to say that the test capacitors cannot be lognormal. For any m > 0, S₀^m is a legitimate survival function, so a lognormal law at A₀ contradicts nothing. It does give A₀ a special status: a second laboratory using the same oxide and a different capacitor size could not also find an exactly lognormal law. Since A₀ was set by the mask designer, a physical reason for that status is needed, and the manuscript offers none.

**The Weibull choice**

Suppose instead that

H₀ = (t/η)^β.

Multiplication by m can be absorbed in the time scale:

m(t/η)^β = (t/η_m)^β, η_m = η m^(−1/β).

The law is again Weibull, with the same β. On a Weibull plot, ln H against ln t, area scaling is a vertical shift by ln m. A straight line of slope β moved up by ln m is the same line moved left by (ln m)/β, so every percentile of ln t shifts equally.

The width of ln t is also unchanged. Since S = e^(−H), the variable H taken at the moment of failure is exponentially distributed with mean 1, and its moments are ⟨H^s⟩ = Γ(1 + s). The expansion

ln Γ(1 + s) = −γ_E s + (π²/12)s² + …

gives ln H the mean −γ_E, with γ_E Euler's constant, and the variance π²/6. Because x = ln η + (ln H)/β,

mean of ln t = ln η − γ_E/β, deviation of ln t = π/(β√6).

Area enters the mean through η_m and does not enter the deviation. The author's rule, that σ is kept and only the median moves, is thus true of a Weibull law and false of the lognormal law to which it is applied.

**Is another closed family available?**

The author might look for a different law that keeps its form. Let G(x) = H(eˣ), and suppose that at every finite positive time some capacitors have failed and some survive, so that G is finite and positive for all x. It rises from 0 to ∞. Keeping the form, up to a shift and a stretch of ln t, means that for each m > 0 there are a_m > 0 and b_m with

m G(x) = G(a_m x + b_m).

Let m ≠ 1. If a_m ≠ 1, the point x* = b_m/(1 − a_m) is mapped to itself, so mG(x*) = G(x*). This is impossible for a finite positive G. Hence a_m = 1 and

m G(x) = G(x + b_m).

The shift b_m is unique, since two different shifts would make G periodic, and a non-decreasing periodic function is constant. Applying the rule for m and then for n gives b_mn = b_m + b_n, and b_m > 0 for m > 1 because G does not decrease. An additive function of ln m that is also increasing must be linear, so b_m = (ln m)/β with β > 0. Setting x = 0 gives G((ln m)/β) = mG(0), and since m is arbitrary,

G(x) = G(0) e^(βx), or H ∝ t^β.

Under the stated conditions the Weibull family is the only one. The condition on the support matters. With a hard minimum lifetime, H = [(ln t − x₀)/w]^k for ln t > x₀ is also closed, its width w being replaced by w m^(−1/k). Such a law would need evidence that no capacitor can fail before the time exp(x₀). A hard maximum lifetime gives a second exception, H = [w/(x₀ − ln t)]^k for ln t < x₀, with w replaced by w m^(1/k).

**Where a power law could come from**

A simple cell model supplies a mechanism. Divide the oxide into N independent columns of n cells. Each cell has become defective by time t with probability (t/τ)^a, and a column conducts when all its cells are defective, which has probability q = (t/τ)^(an). Then

S = (1 − q)^N, H = −N ln(1 − q) = N(q + q²/2 + …) ≈ N(t/τ)^(an).

This is a Weibull law with β = an. The first neglected term is smaller than the one kept by the factor q/2 ≈ H/(2N), which is negligible near the median when N is large. Six cells with a = 0.5 give β = 3. The model does not prove that a given oxide is Weibull, but it shows how independent local failures with a power-law onset produce that form.

**How a lognormal fit can look acceptable**

Take a true Weibull law with β = 3 and η = 100 s at A₀ = 10⁻⁵ cm². The lognormal law with the same mean and variance of ln t, which is also what a maximum-likelihood fit approaches in a large sample, has

σ = π/(3√6) = 0.4275, t₅₀ = 100 s × exp(−γ_E/3) = 82.5 s.

The two failed fractions never differ by more than 0.071. Their mean log-likelihoods can be compared in closed form. The Weibull density of x is βHe^(−H), so its mean logarithm is ln β − γ_E − 1. For the normal density it is −½ ln(2πσ²) − ½. The advantage of the true law per capacitor is

½ ln(2πeσ²) + ln β − γ_E − 1 = 0.0906.

Because σ is proportional to 1/β, β cancels. For these two fixed laws, twenty capacitors give an expected advantage of about 1.8, which chance can reverse. Fitting both laws to each sample makes the advantage smaller still. In 2000 simulated sets of 20 Weibull lifetimes, with both laws fitted by maximum likelihood, the lognormal had the higher likelihood in about a quarter of the sets. With 100 capacitors per set it did so in 3 %. A good lognormal fit to a small sample is therefore weak evidence for the lognormal law.

**What the two laws predict at the larger area**

Let the large capacitor have 10⁻² cm², so m = 1000. The stress and both test-area laws are held fixed. The Weibull scale becomes 100 s × 1000^(−1/3) = 10 s. The medians, with the lognormal scaled correctly as Φ(−z)^m, are:

m = 1: Weibull 88.5 s, lognormal 82.5 s
m = 10: Weibull 41.1 s, lognormal 43.5 s
m = 100: Weibull 19.1 s, lognormal 28.8 s
m = 1000: Weibull 8.85 s, lognormal 21.0 s

The widths separate as well. The deviation of ln t stays at 0.4275 for the Weibull law, while numerical integration over the scaled lognormal density gives 0.150. The skewness of ln t, zero for any lognormal, has become −0.79.

The narrowing can be traced on the Weibull plot. The local slope of the lognormal curve is

β_loc = d ln H/dx = h/(σH), h = dH/dz = φ(z)/Φ(−z).

It falls with time, for the following reason. A standard normal variable known to exceed z has mean h and mean square 1 + zh, hence variance 1 + zh − h² > 0. Differentiating h gives h′ = h² − zh, so h′ < 1. The ratio r = h′/h = h − z then has r′ = h′ − 1 < 0 and decreases. Since h and H both vanish as z → −∞,

h(z) = ∫ r h dz′ > r(z) ∫ h dz′ = r(z) H(z),

with both integrals running from −∞ to z. Thus h/H > h′/h, and d ln(h/H)/dz = h′/h − h/H is negative. A larger area reaches its median at an earlier time, where the curve is steeper. In the example the slope at the median rises from 2.69 to 8.11.

For very large m the median lies at some z₀ far below zero, where H₀ ≈ Φ(z). For a small step δ, ln Φ(z₀ + δ) ≈ ln Φ(z₀) + |z₀|δ, so H_m is locally exponential in x, which is a Weibull form of slope |z₀|/σ. From mΦ(z₀) = ln 2 follows z₀² ≈ 2 ln m to leading order, and

β_loc ≈ √(2 ln m)/σ.

This estimate gives 8.69 at m = 1000, 7 % above the computed 8.11. The slope keeps growing with m, so the scaled lognormal approaches a Weibull shape without settling on one Weibull law.

**The early-failure time**

The manuscript's purpose is an early percentile. Take a failed fraction of 10⁻⁴ (100 ppm) at the large area, still at the stress condition. It corresponds to a fraction 10⁻⁷ at the test area, far outside any sample of test capacitors. The Weibull law gives

t = 100 s × (10⁻⁷)^(1/3) = 0.464 s.

For the correctly scaled lognormal, Φ(z) = 10⁻⁷ means z = −5.20, and

t = 82.5 s × exp(−5.20 × 0.4275) = 8.93 s.

Two laws that are hard to separate on 20 test capacitors differ here by a factor of 19.

The manuscript's procedure keeps σ around the scaled median. A fraction 10⁻⁴ has normal score −3.72, so

t = 21.0 s × exp(−3.72 × 0.4275) = 4.29 s.

This is the prediction of neither law: it is about half of what the author's own lognormal hypothesis implies, and about nine times the Weibull value. Fitting a fresh lognormal to the mean and deviation of the scaled law does not repair the form. It gives 11.8 s, which is 32 % above the 8.93 s it should reproduce.

**Comparison with real capacitors**

The example is meant to resemble a 5 nm SiO₂ film at 300 K with 6 V, or 12 MV/cm, across the oxide itself; the gate voltage of a real capacitor differs from this by the flat-band voltage and the band bending, which are neglected here. The slope, the time scale and the material constants below are rough typical values, not a fit to a particular process. Four neglected effects can be sized.

Thickness variation shared by a whole capacitor breaks independence between its parts. Let the lifetime vary as exp(−3E), with E in MV/cm, and let the thickness vary by 0.02 nm rms at fixed voltage. Then ln t acquires a common spread of 3 × 12 × 0.02/5 = 0.144. Added in quadrature at the large area, it raises the Weibull width to 0.451 and the lognormal width to 0.208. The contrast shrinks but remains clear. The 100 ppm times fall by 3 % and 12 %. These figures take the test-area laws as free of the shared spread. If the measured test widths already contain it, it has to be removed before the area scaling and restored afterwards.

Series resistance is a larger concern for the time scale. Integrating the tunnelling probability over the electron supply, with a 3.1 eV barrier and an oxide mass of 0.42 free-electron masses, gives 0.327 A/cm² at the full field. With 10 Ω in series, the self-consistent voltage loss at the large area is 29 mV. This lengthens its life by 0.18 in ln t, against a difference of 0.87 between the two predicted medians. These figures are good only to an order of magnitude. An oxide mass of 0.5 lowers the current to 0.045 A/cm² and the shift to 0.03. Image-force lowering of the same barrier (optical permittivity 2.15) raises them to 3.6 A/cm² and 1.1, more than the difference to be resolved. The loss must therefore be taken from the measured current. Self-heating at 0.327 A/cm², estimated for a disc on bulk silicon, is about 0.06 K and shifts ln t by less than 0.01; it grows in proportion to the current.

Extrinsic defects matter most for the early percentile. At 0.1 defects per cm², a fraction 1 − exp(−0.001), or 1000 ppm, of the large capacitors contains at least one. If each causes early failure, the 100 ppm target is already exceeded tenfold, and both times above describe only the intrinsic population. The first-failure rule also has to match the failure criterion: if a product tolerates its first breakdown, S₀^m is not its survival probability.

**Requested revision**

The author should state the area to which the lognormal fit applies and scale its survival function, not its σ. Capacitors of at least one much larger area should be measured at the same oxide field, with the series voltage loss corrected. If the width of ln t stays at its test-area value and the median of ln t falls by (ln m)/β, with β taken from the test-area fit after any spread shared by whole capacitors has been removed, the Weibull law is supported; if the width narrows and the median moves as S₀^m predicts for the measured area ratio, the scaled lognormal is. An unchanged width alone is not enough, because a spread shared by whole capacitors does not depend on area either. A local Weibull law with β = 8 and a thickness spread of 0.055 nm rms, for instance, would give a width of 0.43 at both areas, but a median shift of 0.86 instead of the 2.30 expected for β = 3, the slope that this width would suggest if the shared spread were overlooked. In that case the parts are not independent and the author's rule nearly holds: the failed fraction lies within 0.004 of a lognormal law with the same σ at both areas, and keeping σ around the true large-area median overestimates the 100 ppm time by only 11 to 16 %. The median shift still has to come from the local slope. In the example above, with m = 1000, the two outcomes are widths of 0.43–0.45 and 0.15–0.21. Either result supports a law only over the range of failed fractions measured, not in an extrapolated early tail. Until such measurements are available, the early-failure time should be given under both hypotheses.
